# Edge energy of a square crystal from counting broken bonds: verification in Python

```python
# Result under test: the zero-temperature energy per length of a straight edge
# of a square-lattice crystal with nearest-neighbour bonds is
#   gamma(theta) = gamma_0 (|cos theta| + |sin theta|),  gamma_0 = eps/(2 a)
# a: lattice spacing; eps: energy of one bond; theta: angle of the edge normal
# to a lattice axis. A dangling end is one side of a broken bond.
# Geometry is done in units of a, bond counts are pure numbers.
import itertools
import math
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(7)


def gamma_shape(theta):
    """Derived edge energy divided by gamma_0."""
    return abs(math.cos(theta)) + abs(math.sin(theta))


def cut_bonds(bond, theta, length, start):
    """Count bonds of one kind that cross a segment centred at start."""
    nx, ny = math.cos(theta), math.sin(theta)
    tx, ty = -ny, nx
    reach = int(length / 2) + 4
    axis = np.arange(-reach, reach + 1)
    x, y = np.meshgrid(axis, axis, indexing="ij")
    dx, dy = x - start[0], y - start[1]
    side_a = dx * nx + dy * ny
    side_b = side_a + bond[0] * nx + bond[1] * ny
    crossed = (side_a < 0) != (side_b < 0)
    fraction = side_a[crossed] / (side_a[crossed] - side_b[crossed])
    along = (dx * tx + dy * ty)[crossed]
    along = along + fraction * (bond[0] * tx + bond[1] * ty)
    return int(np.sum((along >= -length / 2) & (along < length / 2)))


def intact_bonds(mask):
    return int(np.sum(mask[1:] & mask[:-1]) + np.sum(mask[:, 1:] & mask[:, :-1]))


def dangling_ends(mask):
    p = np.pad(mask, 1)
    core = p[1:-1, 1:-1]
    neighbours = (p[2:, 1:-1], p[:-2, 1:-1], p[1:-1, 2:], p[1:-1, :-2])
    return int(sum(np.sum(core & ~q) for q in neighbours))


# Energy bookkeeping on random sets of atoms
for filling in (0.2, 0.5, 0.8):
    atoms = rng.random((40, 50)) < filling
    assert 4 * int(atoms.sum()) == 2 * intact_bonds(atoms) + dangling_ends(atoms)

# Straight cuts: each family of bonds is counted to within one bond
seg = 200.0
worst_count = 0.0
for _ in range(40):
    th = rng.uniform(0, 2 * math.pi)
    p0 = rng.random(2)
    n_h = cut_bonds((1, 0), th, seg, p0)
    n_v = cut_bonds((0, 1), th, seg, p0)
    err_h = abs(n_h - seg * abs(math.cos(th)))
    err_v = abs(n_v - seg * abs(math.sin(th)))
    assert err_h <= 1 + 1e-9 and err_v <= 1 + 1e-9
    worst_count = max(worst_count, err_h, err_v)
    # Diagonal bonds: both kinds together follow 2 max(|cos|, |sin|)
    n_d = cut_bonds((1, 1), th, seg, p0) + cut_bonds((1, -1), th, seg, p0)
    diag_law = 2 * max(abs(math.cos(th)), abs(math.sin(th)))
    assert abs(n_d - seg * diag_law) <= 2 + 1e-9

# Whole tilted square crystals: excess energy from intact bonds, in eps.
# Rows and columns at the tips may be missing: at most 12 dangling ends.
axis = np.arange(-90, 91)
X, Y = np.meshgrid(axis, axis, indexing="ij")
side = 100.0
for th in np.radians([3, 15, 30, 45, 62, 80]):
    cx, cy = rng.random(2)
    u = (X - cx) * math.cos(th) + (Y - cy) * math.sin(th)
    v = -(X - cx) * math.sin(th) + (Y - cy) * math.cos(th)
    crystal = (abs(u) < side / 2) & (abs(v) < side / 2)
    excess = 2 * int(crystal.sum()) - intact_bonds(crystal)
    assert abs(excess - 4 * side * gamma_shape(th) / 2) <= 6

# Cusp: tilt by one kink per m atoms to either side, over ten whole periods
m = 20
tilt = math.atan(1 / m)
period_length = 10 * math.hypot(m, 1)
slopes = []
for sign in (1, -1):
    total = sum(cut_bonds(b, sign * tilt, period_length, (0.313, 0.171))
                for b in ((1, 0), (0, 1)))
    assert total == 10 * (m + 1)
    slopes.append((total / period_length - 1) / (sign * tilt))
assert abs(slopes[0] - 1) < 0.05 and abs(slopes[1] + 1) < 0.05

# Monotone staircases with the same end points have the same energy
for _ in range(30):
    heights = np.sort(rng.integers(1, 21, size=30))[::-1]
    heights[0] = 20
    stairs = np.arange(20)[None, :] < heights[:, None]
    assert dangling_ends(stairs) == 2 * (30 + 20)

# All connected clusters up to nine atoms: the full square is the best shape
clusters = {((0, 0),)}
cluster_total = 0
for size in range(1, 10):
    ends_list = []
    for cells in clusters:
        cell_set = set(cells)
        ends = sum((i + di, j + dj) not in cell_set for i, j in cells
                   for di, dj in ((1, 0), (-1, 0), (0, 1), (0, -1)))
        w, h = len({i for i, _ in cells}), len({j for _, j in cells})
        assert ends >= 2 * (w + h) and ends >= 4 * math.sqrt(size) - 1e-9
        ends_list.append(ends)
    cluster_total += len(clusters)
    if size in (4, 9):
        assert min(ends_list) == 4 * math.isqrt(size)
        assert ends_list.count(min(ends_list)) == 1
    grown = set()
    if size < 9:
        for cells in clusters:
            cell_set = set(cells)
            for i, j in cells:
                for new in ((i + 1, j), (i - 1, j), (i, j + 1), (i, j - 1)):
                    if new not in cell_set:
                        bigger = cells + (new,)
                        i0 = min(c[0] for c in bigger)
                        j0 = min(c[1] for c in bigger)
                        grown.add(tuple(sorted((p - i0, q - j0)
                                               for p, q in bigger)))
    clusters = grown

# Worked example: rough round values for a metal island one layer high
a_nm, eps_eV, diameter_nm, T_K = 0.25, 0.30, 20.0, 500.0
eps2_eV = 0.1 * eps_eV
kT = const.k * T_K / const.e
gamma0 = eps_eV / (2 * a_nm)
to_pJ_per_m = const.e / 1e-9 * 1e12

# Round island against a square one
R = diameter_nm / 2
disc_law = 8 * R * gamma0
square_law = 4 * math.sqrt(math.pi) * R * gamma0
disc = (X - 0.5) ** 2 + (Y - 0.5) ** 2 < (R / a_nm) ** 2
disc_atoms = int(disc.sum())
disc_ends = dangling_ends(disc)
disc_count = eps_eV * (2 * disc_atoms - intact_bonds(disc))
assert abs(disc_count - disc_law) <= 6 * eps_eV
n_side = round(math.sqrt(disc_atoms))
block = np.ones((n_side, n_side), dtype=bool)
block_count = eps_eV * (2 * n_side ** 2 - intact_bonds(block))
assert abs(block_count - square_law) <= 2 * eps_eV

# Thermal kinks on the edge at theta = 0
x_kink = math.exp(-eps_eV / (2 * kT))
column_sum = (1 + x_kink) / (1 - x_kink)
h = np.arange(400)
transfer = x_kink ** np.abs(h[:, None] - h[None, :]).astype(float)
assert abs(np.linalg.eigvalsh(transfer)[-1] - column_sum) < 1e-4
kink_prob = 2 * x_kink / (1 + x_kink)
weight_sum = kinked_sum = 0.0
for steps in itertools.product(range(-3, 4), repeat=4):
    weight = x_kink ** sum(abs(s) for s in steps)
    weight_sum += weight
    kinked_sum += weight * sum(s != 0 for s in steps) / 4
assert abs(kinked_sum / weight_sum - kink_prob) < 1e-4
drop_0 = kT / a_nm * math.log(column_sum)

# Equal-energy staircases at 45 degrees, counted by the path recursion
M = 400
ways = [1] * (M + 1)
for _ in range(M):
    for j in range(1, M + 1):
        ways[j] += ways[j - 1]
assert 4 ** M <= ways[M] * (2 * M + 1) and ways[M] <= 4 ** M
entropy_per_step = math.log(ways[M]) / (2 * M)
assert abs(entropy_per_step - math.log(2)) < 0.01  # finite-length term
drop_45 = math.sqrt(2) * kT * math.log(2) / a_nm

g45 = gamma0 * gamma_shape(math.pi / 4)
diag_0 = eps2_eV / a_nm
diag_45 = eps2_eV / a_nm * math.cos(math.pi / 4)
F0, F45 = gamma0 - drop_0, g45 - drop_45

print(f"lattice spacing a = {a_nm:.2f} nm")
print(f"bond energy eps = {eps_eV:.2f} eV")
print(f"energy per dangling end eps/2 = {eps_eV / 2:.3f} eV")
print(f"gamma_0 = {gamma0:.3f} eV/nm = {gamma0 * to_pJ_per_m:.1f} pJ/m")
L_nm = seg * a_nm
print(f"segment length for direct count = {L_nm:.1f} nm")
print(f"error bound eps/L on that segment = {eps_eV / L_nm:.4f} eV/nm")
for deg in (0, 15, 30, 45):
    th = math.radians(deg)
    n_h = cut_bonds((1, 0), th, seg, (0.313, 0.171))
    n_v = cut_bonds((0, 1), th, seg, (0.313, 0.171))
    counted = eps_eV / 2 * (n_h + n_v) / L_nm
    formula = gamma0 * gamma_shape(th)
    assert abs(counted - formula) <= eps_eV / L_nm + 1e-9
    print(f"theta {deg} deg: cut horizontal {n_h}, vertical {n_v}; "
          f"counted {counted:.4f}, formula {formula:.4f} eV/nm")
print(f"largest miscount in 40 random cuts = {worst_count:.2f} bonds")
print(f"cusp test: one kink per {m} atoms, tilt = {math.degrees(tilt):.3f} deg")
print(f"counted slopes / gamma_0 = {slopes[0]:.3f} and {slopes[1]:.3f} per rad")
print(f"clusters of 1 to 9 atoms examined = {cluster_total}")
print(f"island diameter = {diameter_nm:.1f} nm")
print(f"round island: atoms = {disc_atoms}, dangling ends = {disc_ends}")
print(f"round island edge energy: counted {disc_count:.2f} eV, "
      f"formula {disc_law:.2f} eV")
print(f"equal-area square side = {math.sqrt(math.pi) * R:.2f} nm")
print(f"equal-area square edge energy = {square_law:.2f} eV")
print(f"counted square of {n_side} x {n_side} atoms = {block_count:.2f} eV")
print(f"energy released, round to square = {disc_law - square_law:.2f} eV")
print(f"ratio round/square = {disc_law / square_law:.4f}")
print(f"diagonal bond energy (illustrative) = {eps2_eV:.3f} eV")
print(f"diagonal-bond addition at 0 deg = {diag_0:.4f} eV/nm "
      f"({100 * diag_0 / gamma0:.1f} percent)")
print(f"diagonal-bond addition at 45 deg = {diag_45:.4f} eV/nm "
      f"({100 * diag_45 / g45:.1f} percent)")
print(f"ratio gamma(45)/gamma(0) with diagonal bonds = "
      f"{(g45 + diag_45) / (gamma0 + diag_0):.3f}")
print(f"temperature = {T_K:.0f} K, kT = {kT:.5f} eV")
print(f"kink factor x = exp(-eps/2kT) = {x_kink:.4f}")
print(f"backtracking factor exp(-eps/kT) = {math.exp(-eps_eV / kT):.6f}")
print(f"chance of a height step between columns = {kink_prob:.4f}")
print(f"mean spacing of height steps = {a_nm / kink_prob:.2f} nm")
print(f"thermal lowering at 0 deg = {drop_0:.4f} eV/nm "
      f"({100 * drop_0 / gamma0:.1f} percent)")
print(f"thermal lowering at 45 deg, backtracking neglected = {drop_45:.4f} eV/nm "
      f"({100 * drop_45 / g45:.1f} percent)")
print(f"free energy per length at 0 deg = {F0:.4f} eV/nm")
print(f"free energy per length at 45 deg, backtracking neglected = {F45:.4f} eV/nm")
print(f"ratio 45 deg / 0 deg: zero temperature {g45 / gamma0:.3f}, "
      f"at {T_K:.0f} K {F45 / F0:.3f}")
print("no test failed")
```

Output:

```
lattice spacing a = 0.25 nm
bond energy eps = 0.30 eV
energy per dangling end eps/2 = 0.150 eV
gamma_0 = 0.600 eV/nm = 96.1 pJ/m
segment length for direct count = 50.0 nm
error bound eps/L on that segment = 0.0060 eV/nm
theta 0 deg: cut horizontal 200, vertical 0; counted 0.6000, formula 0.6000 eV/nm
theta 15 deg: cut horizontal 193, vertical 52; counted 0.7350, formula 0.7348 eV/nm
theta 30 deg: cut horizontal 173, vertical 100; counted 0.8190, formula 0.8196 eV/nm
theta 45 deg: cut horizontal 141, vertical 142; counted 0.8490, formula 0.8485 eV/nm
largest miscount in 40 random cuts = 0.90 bonds
cusp test: one kink per 20 atoms, tilt = 2.862 deg
counted slopes / gamma_0 = 0.975 and -0.975 per rad
clusters of 1 to 9 atoms examined = 13702
island diameter = 20.0 nm
round island: atoms = 5024, dangling ends = 320
round island edge energy: counted 48.00 eV, formula 48.00 eV
equal-area square side = 17.72 nm
equal-area square edge energy = 42.54 eV
counted square of 71 x 71 atoms = 42.60 eV
energy released, round to square = 5.46 eV
ratio round/square = 1.1284
diagonal bond energy (illustrative) = 0.030 eV
diagonal-bond addition at 0 deg = 0.1200 eV/nm (20.0 percent)
diagonal-bond addition at 45 deg = 0.0849 eV/nm (10.0 percent)
ratio gamma(45)/gamma(0) with diagonal bonds = 1.296
temperature = 500 K, kT = 0.04309 eV
kink factor x = exp(-eps/2kT) = 0.0308
backtracking factor exp(-eps/kT) = 0.000947
chance of a height step between columns = 0.0597
mean spacing of height steps = 4.19 nm
thermal lowering at 0 deg = 0.0106 eV/nm (1.8 percent)
thermal lowering at 45 deg, backtracking neglected = 0.1689 eV/nm (19.9 percent)
free energy per length at 0 deg = 0.5894 eV/nm
free energy per length at 45 deg, backtracking neglected = 0.6796 eV/nm
ratio 45 deg / 0 deg: zero temperature 1.414, at 500 K 1.153
no test failed
```
